# The quadratic field law of phonon-assisted tunnel emission

At moderate field $F$, a trap that is neutral once its electron has left emits at a rate $e(F)$ given by

$$\frac{e(F)}{e(0)}=\exp\frac{F^2}{F_c^2},\qquad F_c^2=\frac{3m\hbar}{q^2\tau_2^3},\qquad \tau_2=\frac{\hbar}{2kT}+\tau_1 . \tag{1}$$

Here $q$ is the elementary charge, $m$ the band mass, $T$ the temperature, $k$ Boltzmann's constant, and $\tau_1$ a signed tunnelling time of the defect's vibration. The law rests on the following premises.

- **Band.** The electron leaves into an isotropic parabolic band without scattering. The local field $F$ is uniform, and the $z$ axis points along the force on the electron, so the band edge lies at $-qFz$. The final electron energy $\varepsilon$ is measured from the band edge at the trap, $z=0$.
- **Trap.** The trap has zero range and a neutral core, so the departing electron feels no Coulomb tail. The trap level does not shift with the field.
- **Lattice.** The trap couples to one harmonic mode of coordinate $x$, mass $M$ and frequency $\omega$. Emptying the trap displaces the mode without changing $\omega$. Before emission the mode is in thermal equilibrium.
- **Energies.** The thermal depth $E_T$ separates the relaxed filled trap from the relaxed empty trap with its electron at the band edge. The relaxation energy $E_R$ is the elastic energy of the displacement. Emission takes many quanta, $E_T\gg\hbar\omega$, and their number is treated as continuous.
- **Coupling.** The golden rule applies, with a contact matrix element $V$ that is independent of $x$, $\varepsilon$ and $F$.

By energy conservation the mode must give up the energy $E=E_T+\varepsilon$. Let $P(E)$ be the probability per unit energy that it does so, and let $\rho_F(\varepsilon)$ be the local density of band states at the trap, for one spin direction. The golden rule then reads

$$e(F)=\frac{2\pi}{\hbar}|V|^2\int P(E_T+\varepsilon)\,\rho_F(\varepsilon)\,d\varepsilon . \tag{2}$$

Three abbreviations are used throughout:

$$S=\frac{E_R}{\hbar\omega},\qquad \theta=\frac{\hbar\omega}{2kT},\qquad r=\frac{E}{E_R}.$$

## 1. Beside the configuration diagram: where do the curves cross?

**Problem.** The equilibrium coordinate moves from $0$ to $x_0$ when the trap empties, so that $E_R=\tfrac12M\omega^2x_0^2$. Write the potential energy of the mode before and after an emission that takes the energy $E>0$. Locate the crossing of the two curves relative to their minima.

**Solution.** With $y=x/x_0$, the filled trap and the empty trap plus free electron have the energies

$$U_1=E_R\,y^2,\qquad U_2=E+E_R\,(y-1)^2 .$$

The terms in $y^2$ cancel in $U_1=U_2$, which leaves a single crossing:

$$y_c=\frac{r+1}{2},\qquad y_c-1=\frac{r-1}{2},\qquad U_c=\frac{(E+E_R)^2}{4E_R}. \tag{3}$$

For $r>1$ the crossing lies beyond both minima, and the two curves slope the same way there. For $r<1$ it lies between the minima, and the slopes are opposite. For $r=1$ it sits at the minimum of $U_2$.

*In the margin.* The field appears in neither parabola. It acts in (2) by opening final states with $\varepsilon<0$, and choosing such a state lowers $U_2$ rigidly by $|\varepsilon|$. What is needed from the lattice is therefore the response of $P(E)$ to a change of $E$.

## 2. Beside the formula for $\tau_2$: why half of $\hbar/kT$, and what is added to it?

**Problem.** By the Huang–Rhys theorem for a displaced thermal oscillator, the net number $p=E/\hbar\omega$ of quanta given up is the difference of two independent Poisson numbers. The quanta absorbed by the electron have the mean $S\bar n$, and those emitted have the mean $S(\bar n+1)$, where $\bar n=1/(e^{2\theta}-1)$. Find $P(E)$ for $p\gg1$ and the slope of its exponent.

**Solution.** The logarithms of the generating functions of independent numbers add. For the probabilities $P_p$ this gives

$$K(s)=\ln\sum_pP_p\,e^{sp}=S\bar n\,(e^s-1)+S(\bar n+1)(e^{-s}-1).$$

Since $\bar n=e^{-\theta}/(2\sinh\theta)$ and $\bar n+1=e^{\theta}/(2\sinh\theta)$,

$$K(s)=S\,\frac{\cosh(s-\theta)-\cosh\theta}{\sinh\theta}.$$

The probability $P_p$ is recovered as $(2\pi i)^{-1}\int e^{K(s)-sp}\,ds$ along a vertical segment of length $2\pi$. The saddle point obeys $K'(s)=p$, that is, $\sinh(s-\theta)=r\sinh\theta$. Hence

$$s=\theta+\eta,\qquad \eta=\operatorname{arsinh}(r\sinh\theta). \tag{4}$$

The curvature there is $K''=\sqrt{p^2+S^2/\sinh^2\theta}$. It exceeds $p$ and is therefore large, so the Gaussian integral about the saddle applies:

$$P(E)=\frac{e^{-\Phi(E)}}{\hbar\omega\sqrt{2\pi K''}},\qquad \Phi=sp-K(s). \tag{5}$$

Because $\Phi$ is stationary in $s$, its derivative with respect to $p$ is $s$. The slope $d\Phi/dE$ is an inverse energy and defines a time $\tau_2$:

$$\frac{d\Phi}{dE}=\frac{s}{\hbar\omega}\equiv\frac{2\tau_2}{\hbar},\qquad \tau_2=\frac{\eta+\theta}{2\omega}.$$

Now $\theta/\omega=\hbar/2kT$, so this time splits as

$$\tau_2=\frac{\hbar}{2kT}+\tau_1,\qquad \tau_1=\frac{\operatorname{arsinh}(r\sinh\theta)-\theta}{2\omega}. \tag{6}$$

Keeping the linear term of $\Phi$ about $E_T$, and holding the prefactor of (5) fixed, gives the linearised weight

$$P(E_T+\varepsilon)=P(E_T)\,e^{-2\tau_2\varepsilon/\hbar}, \tag{7}$$

with $\tau_2$ taken at $E=E_T$.

*In the margin.* For $\tau_1=0$ the weight (7) is the Boltzmann factor $e^{-\varepsilon/kT}$. The half in $\hbar/2kT$ compensates the factor of two in the definition of $\tau_2$. Since arsinh is an increasing function, $\tau_1$ has the sign of $r-1$ at every temperature. A negative $\tau_1$ cannot make $\tau_2$ negative, because $\eta>0$ implies $\tau_2>\hbar/4kT$.

*In the margin.* The diagram fixes the sign of $\tau_1$, but its size depends on temperature as well. The two limits of (6) are

$$\tau_1\to\frac{\ln r}{2\omega}\quad(\theta\gg1,\ re^{\theta}\gg1),\qquad \tau_1\to\frac{(r-1)\hbar}{4kT}\quad(\theta\ll1,\ r\theta\ll1).$$

In the first limit $\tau_1$ becomes a constant of the diagram. In the second it scales with temperature in the same way as $\hbar/2kT$.

## 3. Beside the words "signed tunnelling time": what takes this time, and how can it be negative?

**Problem.** Let $r\neq1$, and let the mode pass from $U_1$ to $U_2$ at a total energy $\mathcal E$ between $E$ and $U_c$. Define the positive actions

$$A_i=\int\sqrt{2M(U_i-\mathcal E)}\,|dx|,$$

each taken between the crossing and the nearer turning point of $U_i$. By Landau's quasi-classical rule the squared overlap of the two vibrational states has the exponential factor $\exp[-2(A_2-\sigma A_1)/\hbar]$, where $\sigma$ is the sign of $r-1$. The actions thus add when the two tails approach the crossing from opposite sides, and subtract when they approach it from the same side. Find the passage times under the two curves at the most probable $\mathcal E$.

**Solution.** Differentiation under the integral gives

$$-\frac{\partial A_i}{\partial\mathcal E}=\int\frac{M\,|dx|}{\sqrt{2M(U_i-\mathcal E)}} .$$

This is distance divided by speed for motion in the inverted potential, which is the meaning of a tunnelling time here. Define $t_2=-\partial A_2/\partial\mathcal E$ and $t_1=-\sigma\,\partial A_1/\partial\mathcal E$, so that $t_1$ carries the sign $\sigma$.

The overlap is weighted by the thermal factor $e^{-\mathcal E/kT}$. The product is stationary where

$$-\frac1{kT}+\frac{2(t_2-t_1)}{\hbar}=0,\qquad\text{or}\qquad \omega(t_2-t_1)=\theta . \tag{8}$$

A second relation comes from the geometry. In an inverted parabola, motion that starts at rest from a turning point follows $y=a_1\cosh\omega t$ on $U_1$ and $y-1=a_2\cosh\omega t$ on $U_2$. Here $a_1>0$, and $a_2$ has the sign $\sigma$. By (3), arrival at the crossing means

$$a_1\cosh\omega t_1=\frac{r+1}{2},\qquad a_2\cosh\omega t_2=\frac{r-1}{2}.$$

The potentials are equal at the crossing, so the speeds are equal too:

$$a_1\sinh\omega t_1=a_2\sinh\omega t_2 ,$$

where both sides have the sign $\sigma$. Eliminating $a_1$ and $a_2$ gives $(r+1)\tanh\omega t_1=(r-1)\tanh\omega t_2$. Multiplication by both hyperbolic cosines turns this into

$$\sinh\omega(t_1+t_2)=r\sinh\omega(t_2-t_1).$$

With (8), it follows that $\omega(t_1+t_2)=\eta$, and therefore

$$t_2=\frac{\eta+\theta}{2\omega}=\tau_2,\qquad t_1=\frac{\eta-\theta}{2\omega}=\tau_1 .$$

This single stationary point is a maximum. The left side of the first equation in (8) is positive as $\mathcal E\to E$, where $t_2$ diverges, and negative as $\mathcal E\to U_c$, where both times vanish. The case $r=1$ follows by continuity.

*In the margin.* The time $\tau_2$ is spent under the curve of the empty trap, and $|\tau_1|$ under the curve of the filled trap. No duration is negative: the sign records whether the two actions subtract or add. For $r>1$ the two durations differ by $\hbar/2kT$, and for $r<1$ they sum to it.

## 4. Beside the exponent: why $F^2$, why $\tau_2^3$, and why a 3?

From here on, $r$, $p$, $s$, $\eta$, $K''$, $\tau_1$ and $\tau_2$ are taken at $E=E_T$ unless another energy is named.

**Problem.** An electron leaves at a depth $u=-\varepsilon>0$ below the band edge. Find its WKB barrier factor, combine it with (7), and determine the most probable depth and the gain in the exponent of the rate.

**Solution.** With a neutral core the barrier is the triangle $u-qFz$, which ends at $z=u/qF$. The WKB factor is $e^{-B}$ with

$$B(u)=\frac2\hbar\int_0^{u/qF}\sqrt{2m(u-qFz)}\,dz=\frac{4\sqrt{2m}\,u^{3/2}}{3\hbar qF}. \tag{9}$$

Its derivative defines the tunnelling time $\tau_e$ of the electron, in the same way as the actions of Problem 3 define those of the mode:

$$\frac{dB}{du}=\frac{2\tau_e}{\hbar},\qquad \tau_e=\frac{\sqrt{2mu}}{qF}.$$

Relative to emission at the band edge, the lattice has to supply less energy by $u$, and by (7) it gains the factor $e^{2\tau_2u/\hbar}$. The net exponent is $2\tau_2u/\hbar-B(u)$. It is concave in $u$, and its maximum lies where

$$\tau_e=\tau_2,\qquad u_m=\frac{(qF\tau_2)^2}{2m}. \tag{10}$$

At this depth the gain and the cost are

$$\frac{2\tau_2u_m}{\hbar}=\frac{q^2F^2\tau_2^3}{m\hbar},\qquad B(u_m)=\frac23\,\frac{q^2F^2\tau_2^3}{m\hbar}.$$

Their difference is the exponent of (1):

$$X\equiv\frac{q^2F^2\tau_2^3}{3m\hbar}=\frac{F^2}{F_c^2}. \tag{11}$$

*In the margin.* The electron chooses the depth at which it tunnels for as long as the mode does under $U_2$. That depth is the kinetic energy belonging to the momentum $qF\tau_2$, which supplies $F^2$ and two powers of $\tau_2$. The third power is the slope of the lattice exponent. The barrier takes back two thirds of the gain, and the remaining third is the 3 in $F_c^2$.

*In the margin.* The electron emerges at the distance

$$L=\frac{u_m}{qF}=\frac{qF\tau_2^2}{2m}$$

from the trap. The premises of a uniform field and a single band must hold over at least this length.

## 5. Beside the equals sign: is the prefactor 1, and what happens below $F_c$?

**Problem.** The argument of Problem 4 gives an exponent without a prefactor. It also needs $B(u_m)=2F^2/F_c^2\gg1$, so it does not cover fields near or below $F_c$. Remove both restrictions by evaluating (2) with the weight (7) and the true band states in the field.

**Solution.** Introduce the length and energy

$$\ell=\left(\frac{\hbar^2}{2mqF}\right)^{1/3},\qquad \Theta=qF\ell=\frac{\hbar^2}{2m\ell^2}.$$

The states of motion along $z$, normalised to a delta function of their energy $\varepsilon_z$, are $\mathrm{Ai}(-z/\ell-\varepsilon_z/\Theta)/\sqrt{\ell\Theta}$. Transverse motion contributes the constant density $m/2\pi\hbar^2$ for every $\varepsilon_z<\varepsilon$. Integrating the squared amplitude at $z=0$ over these $\varepsilon_z$ gives

$$\rho_F(\varepsilon)=C\sqrt\Theta\;G\!\left(-\frac{\varepsilon}{\Theta}\right),\qquad C=\frac1{4\pi}\left(\frac{2m}{\hbar^2}\right)^{3/2}, \tag{12}$$

$$G(\xi)=\int_\xi^\infty\mathrm{Ai}^2(\xi')\,d\xi'=\mathrm{Ai}'(\xi)^2-\xi\,\mathrm{Ai}(\xi)^2 .$$

For large positive $\xi$, $G$ approaches $\exp(-\tfrac43\xi^{3/2})/8\pi\xi$, whose exponent at $\xi=u/\Theta$ is the $-B(u)$ of (9). For large negative $\xi$, $G$ approaches $\sqrt{|\xi|}/\pi$. The zero-field density is therefore $\rho_0=C\sqrt\varepsilon/\pi$ for $\varepsilon>0$, and zero below the edge.

With the weight (7), the integral (2) is a Laplace transform. Put $\beta=2\tau_2/\hbar$ and $b=\beta\Theta$, and consider first

$$J(b)=\int_{-\infty}^{\infty}\mathrm{Ai}^2(\xi)\,e^{b\xi}\,d\xi,\qquad b>0 .$$

Airy's equation $\mathrm{Ai}''=\xi\,\mathrm{Ai}$ implies that $w=\mathrm{Ai}^2$ obeys $w'''=4\xi w'+2w$. Multiply by $e^{b\xi}$ and integrate by parts; the boundary terms vanish at both ends. The result is

$$-b^3J=-4(J+bJ')+2\cdot J,\qquad\text{so}\qquad \frac{J'}{J}=\frac{b^2}{4}-\frac1{2b}.$$

Thus $J$ is proportional to $b^{-1/2}e^{b^3/12}$. As $b\to0$ the integral is dominated by large negative $\xi$, where $\mathrm{Ai}^2$ averages to $1/(2\pi\sqrt{|\xi|})$. This fixes the constant:

$$J(b)=\frac{e^{b^3/12}}{2\sqrt{\pi b}} .$$

Since $G'=-\mathrm{Ai}^2$, one more integration by parts shows that the transform of $G$ is $J/b$. Hence

$$\int\rho_F\,e^{-\beta\varepsilon}\,d\varepsilon=\frac{C\,e^{b^3/12}}{2\sqrt\pi\,\beta^{3/2}},\qquad \int\rho_0\,e^{-\beta\varepsilon}\,d\varepsilon=\frac{C}{2\sqrt\pi\,\beta^{3/2}} .$$

In the ratio of the rates, $V$, $P(E_T)$ and the common prefactor cancel. With $\Theta^3=\hbar^2q^2F^2/2m$,

$$\ln\frac{e(F)}{e(0)}=\frac{b^3}{12}=\frac1{12}\,\frac{8\tau_2^3}{\hbar^3}\,\frac{\hbar^2q^2F^2}{2m}=\frac{F^2}{F_c^2},$$

which is (1).

*In the margin.* For the weight (7) the prefactor is 1 at every field. The field $F_c$ is consequently no threshold: it is the field at which the logarithm of the rate has risen by one. Within the premises, any departure from (1) comes from the step between (5) and (7).

## 6. Beside the words "moderate field": moderate compared with what?

**Problem.** Find the first correction to the exponent (11) that comes from the curvature of $\Phi$. State the conditions under which (1) gives the exponent, and those under which it gives the rate itself.

**Solution.** Let $\tau_2'=d\tau_2/dE$ at $E_T$. Differentiating (4) gives

$$\frac{E_T\,\tau_2'}{\tau_2}=\frac{\tanh\eta}{\theta+\eta}. \tag{13}$$

This lies between 0 and 1, because $0<\tanh\eta<\eta$. To second order in $u$ the lattice gain is

$$\Phi(E_T)-\Phi(E_T-u)=\frac{2\tau_2u}{\hbar}-\frac{\tau_2'u^2}{\hbar}.$$

The uncorrected net exponent is stationary at $u_m$. Its first-order change is therefore the added term evaluated at $u_m$, namely $\delta=-\tau_2'u_m^2/\hbar$. Using $X=2\tau_2u_m/3\hbar$ and (13),

$$\delta=-\frac32\,\frac{\tanh\eta}{\theta+\eta}\,\frac{F^2}{F_1^2}\,X,\qquad F_1=\frac{\sqrt{2mE_T}}{q\tau_2}. \tag{14}$$

Here $F^2/F_1^2=u_m/E_T$, so $F_1$ is the field at which the depth (10) would reach the full trap depth. The correction is negative and of fourth order in $F$, and $|\delta|/X$ is less than $\tfrac32F^2/F_1^2$.

The linearisation must also hold at zero field, where the emitted electrons have energies of order $\hbar/2\tau_2=\hbar\omega/s$. Since $d^2\Phi/dp^2=1/K''$, the quadratic term over that range is $\tfrac12(K''s^2)^{-1}$. The logarithm of the prefactor in (5) changes by at most $\tfrac12(K'')^{-1}$ per quantum. That change is small over $1/s$ quanta when $K''$ and $K''s^2$ are large, and small over $u_m/\hbar\omega$ quanta when $u_m\ll E_T$.

The law (1) therefore gives the exponent under the conditions

$$K''s^2\gg1,\qquad F\ll F_1 .$$

It gives the rate itself to a small relative error when, in addition, $|\delta|\ll1$.

*In the margin.* The two field scales are related by $F_1^2/F_c^2=2E_T\tau_2/3\hbar=ps/3$. When $ps$ is large, there is a range of fields in which the enhancement is large and the exponent is still quadratic.

*In the margin.* By (4), $s$ increases with $E$ at every energy, so $\Phi$ is convex. The lattice gain thus cannot exceed its tangent $2\tau_2u/\hbar$ for any $u$. The maximum over $u$ of gain minus barrier cost is accordingly bounded above by $F^2/F_c^2$.

## 7. Beside the numbers: a trap in a Si₃N₄ storage layer

**Problem.** A trap in Si₃N₄ emits into a band of mass 0.5 $m_0$, where $m_0$ is the free-electron mass, at 300 K and a local field of 1 MV/cm. Assume the model parameters $E_T$ = 1.5 eV and $\hbar\omega$ = 50 meV. Consider three model traps A, B and C with the assumed relaxation energies 1.0, 1.5 and 2.0 eV. Find $F_c$ and the enhancement of emission for each, and check the law against (2) without the linearisation. Results that rest on these assumed values belong to the model traps, not to the material.

**Solution.** The thermal time is $\hbar/2kT$ = 12.7 fs. The assumed mode has $\theta$ = 0.967 and $1/2\omega$ = 6.58 fs, and emission at the band edge takes $p$ = 30 quanta.

Trap B has $r=1$, so $\tau_1=0$ and $\tau_2=\hbar/2kT$. Equation (1) then reduces to

$$F_c^2=\frac{24\,m\,(kT)^3}{q^2\hbar^2},$$

which contains none of the assumed values. It gives $F_c$ = 0.522 MV/cm and an enhancement of 39.5.

Trap A has $r$ = 1.5, so its crossing lies beyond both minima. Equation (4) gives $\eta$ = 1.29, and (6) gives $\tau_1$ = 2.16 fs. Trap C has $r$ = 0.75, so its crossing lies between the minima, with $\eta$ = 0.766 and $\tau_1$ = −1.32 fs. Equations (10) and (11) complete the table.

| Quantity | A | B | C |
|---|---|---|---|
| $\tau_1$ (fs) | 2.16 | 0 | −1.32 |
| $\tau_2$ (fs) | 14.9 | 12.7 | 11.4 |
| $F_c$ (MV/cm) | 0.413 | 0.522 | 0.615 |
| $u_m$ (eV) | 0.390 | 0.285 | 0.229 |
| $L$ (nm) | 3.90 | 2.85 | 2.29 |
| $X=F^2/F_c^2$ | 5.88 | 3.68 | 2.65 |
| $e(F)/e(0)$ from (1) | 356 | 39.5 | 14.1 |

For the check, the conditions of Problem 6 are evaluated first. Then (2) is integrated numerically over $-12\Theta<\varepsilon<6\Theta$, with $\Theta$ = 91.3 meV. The integral uses the full weight (5), including the energy dependence of its prefactor, and the densities $\rho_F$ and $\rho_0$ of Problem 5.

| Quantity | A | B | C |
|---|---|---|---|
| $K''s^2$ | 178 | 150 | 140 |
| $F_1$ (MV/cm) | 1.96 | 2.29 | 2.56 |
| $\delta$ from (14) | −0.871 | −0.405 | −0.225 |
| $\ln[e(F)/e(0)]$ from (2) | 5.24 | 3.39 | 2.49 |
| $e(F)/e(0)$ from (2) | 188 | 29.7 | 12.1 |

For all three traps $K''s^2$ is large, and the applied field lies between $F_c$ and $F_1$. The quadratic exponent exceeds the integrated one by 12 percent for A, 8.4 percent for B and 6.1 percent for C. In the rate these excesses become factors of 1.90, 1.33 and 1.16, in the same order as the sizes of $\delta$.

*In the margin.* With $\theta$ of order one, neither limit of Problem 2 has its condition met. For trap A the low-temperature form would give $\tau_1$ = 2.67 fs and raise $X$ from 5.88 to 6.51, so the full expression (6) is needed.

*In the margin.* Dropping $\tau_1$ would assign column B to all three traps. At the same thermal depth, mass, temperature and field, the law (1) gives an enhancement of 356 for the trap with positive $\tau_1$ and 14.1 for the trap with negative $\tau_1$. The factor of 25.3 between them comes from the relaxation energy, which places the crossing in the configuration diagram and enters the exponent through $\tau_2^3$.